ION TILT UNDER A SHEATH OF SLOWLY VARYING THICKNESS

An inductive SF₆ plasma stands over a flat silicon wafer. Its density falls from the centre outwards, so the sheath grows thicker outwards. This guide finds the angle at which positive ions land. At each "Predict", cover the lines below it and commit to an answer first.

1. PREMISES AND CONVENTIONS

The wafer surface is the plane z = 0, and z points into the plasma. The coordinate y runs along the surface. The sheath edge is the curve z = s(y), and a prime on s or n means d/dy. The landing angle θ is measured from the surface normal and is positive when the ion moves toward larger y.

(a) The wafer is an equipotential at φ = −V, and the whole sheath edge is at φ = 0. V is steady in time and positive.

(b) The sheath holds no electrons and no negative ions. It holds one species of positive ion, with charge e and mass M, which moves without collisions.

(c) The ions reach the edge with current density J = e n u_B. Here n(y) is the ion density at the edge and u_B = √(eTₑ/M) is the Bohm speed without negative ions. Tₑ is the electron temperature expressed in volts, and it is the same for all y.

(d) V is much larger than Tₑ, and we keep the leading term in the limit Tₑ/V → 0. Inside the sheath the ions therefore start from rest, while J keeps the value set in (c).

(e) The thickness varies slowly: |s′| ≪ 1 and |s s″| ≪ 1. We keep terms of first order in s′ and drop s′² and s s″.

2. THE LOCAL POTENTIAL

Consider first a sheath of constant thickness. Let x = s − z be the distance travelled from the edge toward the wafer, and let ψ = −φ, which rises from 0 to V.

An ion that started from rest has speed √(2eψ/M). Since J does not change with x, the charge density is J/√(2eψ/M). Poisson's equation becomes

d²ψ/dx² = κ ψ^(−1/2), with κ = (J/ε₀) √(M/(2e)).

Predict: which factor turns both sides into total derivatives?

The factor is dψ/dx. In the Child sheath the field vanishes at the edge, so dψ/dx = 0 where ψ = 0. Integration from there gives

(1/2)(dψ/dx)² = 2κ ψ^(1/2), hence dψ/dx = 2κ^(1/2) ψ^(1/4).

Separate the variables and integrate again from the edge:

(4/3) ψ^(3/4) = 2κ^(1/2) x.

So ψ is proportional to x^(4/3). Because ψ = V at x = s,

φ = −V u^(4/3), with u = x/s = 1 − z/s.

The variable u is 0 at the edge and 1 at the wafer. Setting x = s and ψ = V in the integrated equation also gives V^(3/2) = (9/4) κ s², which is Child's law:

J = (4/9) ε₀ √(2e/M) V^(3/2)/s².

3. LETTING THE THICKNESS VARY

Now use the same profile with the local thickness:

φ(y,z) = −V [1 − z/s(y)]^(4/3).

It meets both boundary conditions for every y: φ = 0 on z = s(y), and φ = −V on z = 0. We must still check Poisson's equation, which now contains ∂²φ/∂y².

Predict: is this new term of first or of second order in the slow variation?

At fixed z,

∂u/∂y = z s′/s² = (1 − u) s′/s,
∂²u/∂y² = (1 − u)(s s″ − 2s′²)/s².

Differentiating φ twice and dividing by ∂²φ/∂z² gives

(∂²φ/∂y²)/(∂²φ/∂z²) = (1 − u)² s′² + 3u(1 − u)(s s″ − 2s′²).

Every term is of second order, so the new term drops out.

The charge density could also change, because ions drift sideways. Their sideways speed is of first order in s′. What alters the density is the y-derivative of the sideways flux, and this derivative brings a second slow factor. The change is again of second order. The local Child profile is therefore sufficient for a tilt of first order.

4. THE SIDEWAYS FORCE

Predict: let the sheath be thicker toward larger y. Is an ion inside it pushed toward the thicker or the thinner side?

Compare two points at the same height z. Where s is larger, the point lies at a larger fraction of the way from edge to wafer, so its potential is more negative. A positive ion is pushed toward lower potential, hence toward the thicker side.

The derivative confirms the sign:

∂φ/∂y = −(4/3) V u^(1/3) ∂u/∂y = −(4/3) V u^(1/3) (1 − u) s′/s.

Let v₀ be the speed gained from rest in the full drop V. Then eV/M = v₀²/2, and the sideways acceleration −(e/M) ∂φ/∂y is

a_y = (2/3) v₀² (s′/s) u^(1/3) (1 − u).

It vanishes at both ends: at the edge because the field vanishes there, and at the wafer because an equipotential plane has no field along itself.

5. THE TIMETABLE OF THE FALL

To add up the sideways push we need to know how long the ion spends at each depth. Energy conservation gives

v_y² + v_z² = v₀² u^(4/3).

Since v_y is of first order, v_y² is of second order and drops out. The change of s along the path is also of second order, because the sideways displacement is itself proportional to s′. So s and s′ may be held at their values where the ion enters, and

dz/dt = −v₀ u^(2/3), or du/dt = (v₀/s) u^(2/3).

An ion placed exactly at rest on the field-free edge could stay there. We take the solution that leaves at t = 0, which is the limit of a vanishing inward entry speed. Separating variables gives 3u^(1/3) = v₀t/s. With the scaled time τ = v₀t/(3s),

u = τ³.

The ion lands at τ = 1, so the fall lasts 3s/v₀.

Predict: at half the fall time, what fraction of the sheath has the ion crossed?

The answer is (1/2)³ = 1/8. The ion lingers near the edge, so the weak sideways field there has a long time to act.

6. ADDING UP THE PUSH

Insert u = τ³ into the acceleration:

a_y = (2/3) v₀² (s′/s)(τ − τ⁴).

With dt = (3s/v₀) dτ and no sideways speed at the start,

v_y = v₀ s′ ∫₀^τ 2(q − q⁴) dq = v₀ s′ (τ² − (2/5) τ⁵).

The thickness s has cancelled. A thicker sheath at the same slope has a weaker sideways field, but the ion spends proportionately longer in it.

Predict: what is v_y on landing?

At τ = 1 the bracket is 1 − 2/5 = 3/5, so v_y = (3/5) v₀ s′. The downward speed there is v₀. Therefore tan θ = (3/5) s′, and to first order

θ = (3/5) s′, toward the thicker side.

Neither M nor V appears in this relation. For a given slope of the sheath edge, heavy and light ions land at the same angle, and so do fast and slow ones.

7. READING THE WHOLE PATH

Divide v_y by the downward speed v₀u^(2/3) = v₀τ² at any depth:

slope of the path = s′ (1 − (2/5) u).

Predict: compare this with the slope of the local field line. Where do the two agree?

The downward field is (4/3)(V/s) u^(1/3), so the ratio of the sideways to the downward field is

slope of the field line = s′ (1 − u).

Both slopes tend to s′ at the edge. The edge has tangent (1, s′), and its normal toward the wafer is (s′, −1), so the ion sets out perpendicular to the edge. Deeper in, the field line turns until it meets the wafer at a right angle. The ion turns less, because it keeps the sideways momentum it has collected. It lands with three fifths of the slope with which it set out.

When the ion is halfway down, at u = 1/2, it already has 84 percent of its final sideways speed. The upper half of the sheath supplies most of the sideways momentum.

The displacement follows by integrating the slope over the distance fallen, dx = s du:

Δy = s s′ ∫₀¹ (1 − (2/5) u) du = (4/5) s s′.

This confirms that the displacement is proportional to s′, as used in section 5.

8. FROM THICKNESS TO DENSITY

Equate the current density e n u_B of premise (c) to Child's law:

e n √(eTₑ/M) = (4/9) ε₀ √(2e/M) V^(3/2)/s².

Predict: which quantity cancels between the two sides?

The ion mass cancels. Solving for s²,

s² = (4√2/9) λ_D² (V/Tₑ)^(3/2), with λ_D = √(ε₀Tₑ/(e n)).

V and Tₑ do not depend on y, so s is proportional to n^(−1/2). The logarithmic derivative is

s′/s = −(1/2) d(ln n)/dy.

Substitution into θ = (3/5) s′ gives the result in terms of density:

θ = −(3/10) s d(ln n)/dy.

The minus sign says that ions tilt toward lower density. Under a centre-peaked plasma they tilt outwards.

Predict: the bias V is doubled while n(y) and Tₑ stay fixed. Does the tilt shrink, because the ions are faster?

It grows. The relation θ = (3/5) s′ has no direct dependence on V, but s is proportional to V^(3/4) at every y, and so is s′. Doubling V multiplies θ by 1.68.

Suppose instead that the density is doubled everywhere at fixed V and Tₑ. The logarithmic gradient is unchanged and s falls by the factor √2, so the tilt falls by the same factor.

9. A ROUND WAFER

On a round wafer let y be the radius r. With an axially symmetric density there is no force around the axis, so an ion that starts from rest stays in the plane through the axis and its starting point. The equations of motion in that plane are those solved above.

Poisson's equation gains the term (1/r) ∂φ/∂r. Its ratio to ∂²φ/∂z² is

3u(1 − u) s s′/r.

We add the premise that s/r is small, which makes this a product of two small quantities, and drop it too.

Take as a model the centre-peaked profile

n(r) = n₀ (1 − b r²/R²),

where R is the wafer radius and b is the fractional drop in density from centre to rim. Then

d(ln n)/dr = −(2b r/R²)/(1 − b r²/R²).

Predict: where on the wafer does the tilt vanish?

It vanishes at r = 0, where the density gradient is zero. Write s₀ for the thickness at the centre, so that s = s₀(1 − b r²/R²)^(−1/2). The tilt is

θ(r) = (3/5) s₀ (b r/R²) (1 − b r²/R²)^(−3/2).

For 0 < b < 1 both r-dependent factors increase with r, so the outward tilt increases all the way to the rim.

10. NUMERICAL ILLUSTRATION: A DEEP TRENCH NEAR THE RIM

Take a wafer of radius R = 150 mm, a bias drop V = 200 V and a trench at r = 140 mm. The plasma is a model with an assumed central edge density n₀ = 3 × 10¹⁰ cm⁻³, an assumed electron temperature Tₑ = 3 V and an assumed density drop b = 0.3. The premises above, including the absence of negative ions at the edge, are part of this model of the SF₆ discharge. The ion mass is not needed, since it cancelled.

Step 1: the local density. At the trench n = 2.22 × 10¹⁰ cm⁻³.

Step 2: the local thickness. The Debye length is λ_D = 86.5 µm, and the sheath thickness is s = 1.60 mm.

Step 3: the gradient. d(ln n)/dr = −5.05 m⁻¹.

Predict: using θ = −(3/10) s d(ln n)/dr, estimate the tilt before reading on.

Step 4: the tilt. θ = 2.43 mrad, or 0.139 degrees, directed outwards.

Step 5: the small quantities. The slope of the sheath edge is s′ = 0.00404, while s s″ = 9.52 × 10⁻⁵ and s/r = 0.0114. All three are below one fiftieth, in keeping with the premises of slow variation.

Now follow the ion into the silicon. Let the trench be H = 100 µm deep and 5 µm wide, with its long side perpendicular to the radius. Assume that the mouth does not disturb the sheath field and that there is no field inside the trench. The ion then travels in a straight line, and at the bottom it has shifted outwards by

H tan θ ≈ Hθ = 0.243 µm.

This is less than half the trench width, so an ion entering on the centre line reaches the bottom without touching the outer sidewall. In this model the point of impact lies 0.243 µm farther from the wafer centre than the point of entry.